# Core levels in strained heterojunctions need their own deformation potentials: a numerical check

```python
"""
Result under test: the valence offset of a strained heterojunction is
    E_v(B)-E_v(A) = S + D_B(strain) - D_A,
with S = E_core(B)-E_core(A) in the junction and D = E_v-E_core in bulk.
D_B changes with strain by (a_v-a_core)*Tr(strain) plus a shear term.
Holding the core fixed while moving the valence edge gives the error
a_core*Tr(strain).  Its size and sign depend on the energy reference shared
by a_v and a_core; the chain uses the common zero of its atomic potentials.
Energies are electron energies in eV, lengths in nm.
The chain model uses linear strain; the layer example uses volume strain.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import circulant, eigh, eigvalsh
from scipy.optimize import minimize_scalar, brentq

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2m), eV nm^2
W_CORE, W_TAIL = 0.015, 0.090                   # Gaussian widths, nm
PTS = 40                                        # grid points per cell


def atom_v(x, atom):
    core, tail = atom
    return (-core * np.exp(-x**2 / (2 * W_CORE**2))
            - tail * np.exp(-x**2 / (2 * W_TAIL**2)))


def atom_slope(x, atom):
    core, tail = atom
    return (core * x / W_CORE**2 * np.exp(-x**2 / (2 * W_CORE**2))
            + tail * x / W_TAIL**2 * np.exp(-x**2 / (2 * W_TAIL**2)))


def hamiltonian(potential, length, q=0.0):
    n = len(potential)
    k = 2 * np.pi * np.fft.fftfreq(n, length / n) + q
    kinetic = circulant(np.fft.ifft(KIN * k**2))
    if q == 0.0:
        kinetic = kinetic.real
    return kinetic + np.diag(potential)


def cell(atom, a):
    x = (np.arange(PTS) - PTS // 2) * a / PTS
    return x, sum(atom_v(x - n * a, atom) for n in range(-8, 9))


def bulk(atom, a):
    """Core band centre, valence top, mean potential, core density."""
    x, pot = cell(atom, a)
    e0, u0 = eigh(hamiltonian(pot, a))
    e1, u1 = eigh(hamiltonian(pot, a, np.pi / a))
    density = 0.5 * (abs(u0[:, 0])**2 + abs(u1[:, 0])**2)
    return 0.5 * (e0[0] + e1[0]), e0[1], pot.mean(), x, density


# ---------- microscopic chain: bulk deformation potentials ----------
atom_A, atom_B = (250.0, 20.0), (240.0, 21.0)   # well depths, eV
a_A, a_B, strain = 0.280, 0.290, -0.012
core_A, val_A, _, _, _ = bulk(atom_A, a_A)
core_B, val_B, mean_B, x_B, dens_B = bulk(atom_B, a_B)
h = 1e-3
plus, minus = bulk(atom_B, a_B * (1 + h)), bulk(atom_B, a_B * (1 - h))
core_fd, val_fd, mean_fd = [(plus[i] - minus[i]) / (2 * h) for i in range(3)]
neighbours = [n for n in range(-8, 9) if n != 0]
core_hf = sum(np.sum(dens_B * (-n * a_B) * atom_slope(x_B - n * a_B, atom_B))
              for n in neighbours)
core_point = sum(abs(n) * a_B * atom_slope(abs(n) * a_B, atom_B)
                 for n in neighbours)
assert abs(core_hf - core_fd) < 0.01 * abs(core_fd)
assert abs(core_point - core_fd) < 0.20 * abs(core_fd)  # finite core size

core_Bs, val_Bs, _, _, _ = bulk(atom_B, a_B * (1 + strain))
core_Bh = bulk(atom_B, a_B * (1 + strain / 2))[0]
rest_full = core_Bs - core_B - core_hf * strain
rest_half = core_Bh - core_B - core_hf * strain / 2
assert 3.3 < rest_full / rest_half < 4.7        # remainder is quadratic

# ---------- microscopic chain: the complete strained junction ----------
n_layer, step, step_width = 16, 0.5, 0.15       # cells, eV, nm
a_Bs = a_B * (1 + strain)
edge, length = n_layer * a_A, n_layer * (a_A + a_Bs)
sites_A = (np.arange(n_layer) + 0.5) * a_A
sites_B = edge + (np.arange(n_layer) + 0.5) * a_Bs


def junction_v(x):
    pot = np.zeros_like(x)
    for m in (-1, 0, 1):
        y = x - m * length
        for s in sites_A:
            pot += atom_v(y - s, atom_A)
        for s in sites_B:
            pot += atom_v(y - s, atom_B)
        pot += 0.5 * step * (np.tanh((y - edge) / step_width)
                             - np.tanh((y - length) / step_width))
    return pot


n_atoms = 2 * n_layer
x_j = np.arange(PTS * n_atoms) * length / (PTS * n_atoms)
levels, states = eigh(hamiltonian(junction_v(x_j), length))


def site_core(site, a):
    inside = abs(x_j - site) < a / 2
    weight = np.sum(states[inside, :n_atoms]**2, axis=0)
    return np.sum(weight * levels[:n_atoms]) / np.sum(weight)


def local_valence(site, a):
    x = site + (np.arange(PTS) - PTS // 2) * a / PTS
    return eigvalsh(hamiltonian(junction_v(x), a))[1]


mid_A, mid_B = sites_A[n_layer // 2], sites_B[n_layer // 2]
core_sep = site_core(mid_B, a_Bs) - site_core(mid_A, a_A)
edge_A, edge_B = local_valence(mid_A, a_A), local_valence(mid_B, a_Bs)
direct = edge_B - edge_A
D_A, D_B, D_Bs = val_A - core_A, val_B - core_B, val_Bs - core_Bs
transfer = core_sep + D_Bs - D_A
frozen = core_sep + D_B - D_A
fixed_core = core_sep + D_B + (val_Bs - val_B) - D_A
assert abs(transfer - direct) < 1e-3
assert abs(fixed_core - direct) > 10e-3
assert abs(fixed_core - direct - core_hf * strain) < 0.10 * abs(core_hf * strain)

# Highest valence state of the whole junction lies just below the upper edge.
high_atom, high_a = (atom_B, a_Bs) if direct > 0 else (atom_A, a_A)
_, high_pot = cell(high_atom, high_a)
q_layer = np.pi / (n_layer * high_a)
quantum_limit = (eigvalsh(hamiltonian(high_pot, high_a))[1]
                 - eigvalsh(hamiltonian(high_pot, high_a, q_layer))[1])
top_gap = max(edge_A, edge_B) - levels[2 * n_atoms - 1]
assert 0 < top_gap < 1.2 * quantum_limit

# ---------- strained (001) layer, rough silicon-germanium regime ----------
lat_sub, lat_layer, thick = 0.543, 0.550, 6.0   # nm
c11, c12 = 160.0, 60.0                          # GPa
a_v, a_core, b_v, so_v = 2.0, 3.0, -2.2, 0.1    # eV; a_core is illustrative, its real sign is left open
sep_x, d_sub, d_layer = 69.9, 99.0, 29.3       # eV, illustrative core data
exx = lat_sub / lat_layer - 1
ezz = -2 * c12 / c11 * exx
trace = 2 * exx + ezz


def elastic_energy(z):
    return (0.5 * c11 * (2 * exx**2 + z**2)
            + c12 * (exx**2 + 2 * exx * z)) * 1e4


found = minimize_scalar(elastic_energy, bracket=(-0.05, 0.05))
assert abs(found.x - ezz) < 1e-6


def shell(l, shear, spin_orbit, xx, zz):
    """Levels of an l shell with tetragonal strain and spin-orbit coupling."""
    m = np.arange(l, -l - 1, -1)
    up = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    L = [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]
    S = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
         np.diag([0.5, -0.5])]
    ham = np.zeros((2 * (2 * l + 1),) * 2, complex)
    for Li, Si, e in zip(L, S, (xx, xx, zz)):
        quad = Li @ Li - l * (l + 1) / 3 * np.eye(2 * l + 1)
        ham += -3 * shear * e * np.kron(quad, np.eye(2))
        ham += 2 * spin_orbit / (2 * l + 1) * np.kron(Li, Si)
    return eigvalsh(ham)


val_levels = shell(1, b_v, so_v, exx, ezz)
val_zero = shell(1, b_v, so_v, 0, 0)
de = 2 * b_v * (ezz - exx)
hh = so_v / 3 - de / 2
lh = -so_v / 6 + de / 4 + 0.5 * np.sqrt(so_v**2 + so_v * de + 2.25 * de**2)
assert abs(val_levels[5] - hh) < 1e-10 and abs(val_levels[3] - lh) < 1e-10
shear_shift = val_levels[5] - val_zero[5]
assert abs(shear_shift + b_v * (ezz - exx)) < 1e-10

core_shear, core_so = -0.05, 0.6                # eV, illustrative d core
d_line = shell(2, core_shear, core_so, exx, ezz)[4:]
d_zero = shell(2, core_shear, core_so, 0, 0)[4:]
d_split, d_centroid = np.ptp(d_line), np.mean(d_line) - np.mean(d_zero)
assert abs(d_centroid) < 0.05 * d_split

base = sep_x + d_layer - d_sub
d_change = (a_v - a_core) * trace + shear_shift
offset = base + d_change
offset_fixed_core = base + a_v * trace + shear_shift

# ---------- sizes of neglected effects ----------
mass, doping, eps_r, temp = 0.25, 1e17, 13.0, 300.0  # m_e, cm^-3, -, K
confinement = KIN * np.pi**2 / (mass * thick**2)
bending = sc.e * doping * 1e6 * (thick * 1e-9)**2 / (2 * eps_r * sc.epsilon_0)
radius = np.sqrt(3) * lat_layer / 8             # half a bond, nm
polar = sc.e / (8 * np.pi * sc.epsilon_0 * radius * 1e-9) * (1 - 1 / eps_r)
polar_change = -polar * trace / 3
burgers, nu = lat_sub / np.sqrt(2), c12 / (c11 + c12)
scale = burgers * (1 - nu / 4) / (8 * np.pi * (1 + nu) * 0.5 * abs(exx))
critical = brentq(lambda t: t - scale * (np.log(t / burgers) + 1), scale, 100)
assert thick < critical

print("CHAIN MODEL (linear strain)")
print(f"well depths core,tail: A {atom_A}, B {atom_B} eV")
print(f"well widths core, tail: {W_CORE:.3f}, {W_TAIL:.3f} nm")
print(f"spacings A, B unstrained: {a_A:.3f}, {a_B:.3f} nm")
print(f"strain of B: {100*strain:.2f} %; lineup step: {step:.2f} eV")
print(f"bulk A core, valence top: {core_A:.3f}, {val_A:.3f} eV")
print(f"bulk B core, valence top: {core_B:.3f}, {val_B:.3f} eV")
print(f"strained B core, valence top: {core_Bs:.3f}, {val_Bs:.3f} eV")
print(f"core potential, finite difference: {core_fd:.3f} eV")
print(f"core potential, perturbation formula: {core_hf:.3f} eV")
print(f"core potential, point-core estimate: {core_point:.3f} eV")
print(f"valence deformation potential: {val_fd:.3f} eV")
print(f"valence minus core potential: {val_fd-core_fd:.3f} eV")
print(f"core potential from mean potential: {core_fd-mean_fd:.3f} eV")
print(f"valence potential from mean potential: {val_fd-mean_fd:.3f} eV")
print(f"core separation in junction: {core_sep:.4f} eV")
print(f"separations D_A, D_B(0), D_B(strain): {D_A:.4f}, {D_B:.4f}, {D_Bs:.4f} eV")
print(f"direct valence offset: {direct:.4f} eV")
print(f"offset, strained separation: {transfer:.4f} eV")
print(f"offset, unstrained separation: {frozen:.4f} eV")
print(f"offset, valence strained but core fixed: {fixed_core:.4f} eV")
print(f"fixed-core error: {1e3*(fixed_core-direct):.2f} meV")
print(f"linear prediction of that error: {1e3*core_hf*strain:.2f} meV")
print(f"nonlinear part of core shift: {100*rest_full/(core_Bs-core_B):.1f} %")
print(f"remainder ratio on halving strain: {rest_full/rest_half:.2f}")
print(f"top junction state below upper edge: {1e3*top_gap:.1f} meV")
print(f"bulk dispersion scale for that layer: {1e3*quantum_limit:.1f} meV")
print("LAYER EXAMPLE (volume strain)")
print(f"lattice substrate, layer: {lat_sub:.3f}, {lat_layer:.3f} nm")
print(f"thickness, critical thickness: {thick:.1f}, {critical:.1f} nm")
print(f"C11, C12: {c11:.0f}, {c12:.0f} GPa")
print(f"a_v, a_core, b, spin-orbit: {a_v}, {a_core}, {b_v}, {so_v} eV")
print(f"S, D_A, D_B(0): {sep_x:.1f}, {d_sub:.1f}, {d_layer:.1f} eV")
print(f"strain in plane, normal, trace: {100*exx:.3f}, {100*ezz:.3f}, {100*trace:.3f} %")
print(f"hydrostatic shift valence, core: {1e3*a_v*trace:.1f}, {1e3*a_core*trace:.1f} meV")
print(f"heavy-hole shear shift: {1e3*shear_shift:.1f} meV")
print(f"change of layer separation D_B: {1e3*d_change:.1f} meV")
print(f"consistent valence offset: {offset:.3f} eV")
print(f"offset with unstrained separation: {base:.3f} eV")
print(f"offset with core held fixed: {offset_fixed_core:.3f} eV")
print(f"error, unstrained separation: {1e3*(base-offset):.1f} meV")
print(f"error, core held fixed: {1e3*(offset_fixed_core-offset):.1f} meV")
print(f"fixed-core error per eV of a_core: {1e3*trace:.1f} meV")
print("NEGLECTED EFFECTS")
print(f"hole mass, doping, permittivity: {mass} m_e, {doping:.0e} cm^-3, {eps_r}")
print(f"hole confinement, hard-wall scale: {1e3*confinement:.1f} meV")
print(f"band bending from the layer's own doping: {1e3*bending:.2f} meV")
print(f"core-hole cavity radius, polarization: {radius:.3f} nm, {polar:.2f} eV")
print(f"change of polarization with strain: {1e3*polar_change:.1f} meV")
print(f"d-core shear constant, spin-orbit: {core_shear}, {core_so} eV")
print(f"d-line splitting, centroid shift: {1e3*d_split:.2f}, {1e3*d_centroid:.3f} meV")
print(f"D_B change lost at 10% relaxation: {1e3*0.1*d_change:.1f} meV")
print(f"heavy-light splitting: {1e3*(hh-lh):.1f} meV")
print(f"thermal energy at {temp:.0f} K: {1e3*sc.k*temp/sc.e:.1f} meV")
print("all tests passed")
```

Output:

```
CHAIN MODEL (linear strain)
well depths core,tail: A (250.0, 20.0), B (240.0, 21.0) eV
well widths core, tail: 0.015, 0.090 nm
spacings A, B unstrained: 0.280, 0.290 nm
strain of B: -1.20 %; lineup step: 0.50 eV
bulk A core, valence top: -156.194, -14.641 eV
bulk B core, valence top: -149.988, -14.221 eV
strained B core, valence top: -150.022, -14.201 eV
core potential, finite difference: 2.711 eV
core potential, perturbation formula: 2.711 eV
core potential, point-core estimate: 2.427 eV
valence deformation potential: -1.680 eV
valence minus core potential: -4.390 eV
core potential from mean potential: -44.742 eV
valence potential from mean potential: -49.133 eV
core separation in junction: 6.6717 eV
separations D_A, D_B(0), D_B(strain): 141.5531, 135.7669, 135.8216 eV
direct valence offset: 0.9402 eV
offset, strained separation: 0.9402 eV
offset, unstrained separation: 0.8855 eV
offset, valence strained but core fixed: 0.9059 eV
fixed-core error: -34.35 meV
linear prediction of that error: -32.53 meV
nonlinear part of core shift: 5.3 %
remainder ratio on halving strain: 4.06
top junction state below upper edge: 46.0 meV
bulk dispersion scale for that layer: 60.9 meV
LAYER EXAMPLE (volume strain)
lattice substrate, layer: 0.543, 0.550 nm
thickness, critical thickness: 6.0, 6.8 nm
C11, C12: 160, 60 GPa
a_v, a_core, b, spin-orbit: 2.0, 3.0, -2.2, 0.1 eV
S, D_A, D_B(0): 69.9, 99.0, 29.3 eV
strain in plane, normal, trace: -1.273, 0.955, -1.591 %
hydrostatic shift valence, core: -31.8, -47.7 meV
heavy-hole shear shift: 49.0 meV
change of layer separation D_B: 64.9 meV
consistent valence offset: 0.265 eV
offset with unstrained separation: 0.200 eV
offset with core held fixed: 0.217 eV
error, unstrained separation: -64.9 meV
error, core held fixed: -47.7 meV
fixed-core error per eV of a_core: -15.9 meV
NEGLECTED EFFECTS
hole mass, doping, permittivity: 0.25 m_e, 1e+17 cm^-3, 13.0
hole confinement, hard-wall scale: 41.8 meV
band bending from the layer's own doping: 2.51 meV
core-hole cavity radius, polarization: 0.119 nm, 5.58 eV
change of polarization with strain: 29.6 meV
d-core shear constant, spin-orbit: -0.05, 0.6 eV
d-line splitting, centroid shift: 12.02, 0.011 meV
D_B change lost at 10% relaxation: 6.5 meV
heavy-light splitting: 49.7 meV
thermal energy at 300 K: 25.9 meV
all tests passed
```
